# Impurity correlation factor in a dilute fcc alloy

## Statement

A substitutional solute in an fcc crystal moves by exchanging places with neighbouring vacancies. Let $w_2$ be the frequency of this exchange, $w_1$ the frequency of each vacancy jump that keeps the vacancy next to the solute, and $w_3$ the frequency of each jump that separates the pair. Under the premises below, the correlation factor of the solute is

$$f_2=\frac{2w_1+7Fw_3}{2w_2+2w_1+7Fw_3}. \tag{1}$$

The escape factor $F$ accounts for separated vacancies that return. It depends on the frequencies outside the pair and is defined in equation (6). The Lidiard–Le Claire approximation sets $F=1$; for equal frequencies it gives $f_2=9/11$.

When $w_2$ grows at fixed $w_1$, $w_3$ and $F$, the effective exchange frequency has the limit

$$\lim_{w_2\to\infty} f_2w_2=w_1+\tfrac72Fw_3 . \tag{2}$$

In this fast exchange limit, solute transport is set by the jumps that carry the vacancy around the solute or away from it.

## Premises and conventions

1. Lattice sites are integer triples with even sum, in units of half the cubic lattice parameter $a$. The twelve nearest-neighbour vectors are the permutations of $(\pm1,\pm1,0)$. The jump length is $s=a/\sqrt2$.
2. Solutes are isolated from one another, and the vacancy fraction tends to zero. At most one vacancy at a time is therefore followed near a solute.
3. All jumps are exchanges of a vacancy with a nearest-neighbour atom. They are Markovian: their frequencies depend on the present configuration.
4. Besides $w_1$, $w_2$ and $w_3$ there are two frequencies. Each jump from outside the first shell into it has frequency $w_4$; each jump between two sites outside the shell has frequency $w_0$. All five are positive.
5. A new vacancy arrives without memory of the orientation of earlier solute displacements. Displacements caused by different vacancies are then uncorrelated, by cubic symmetry.

Vacancy positions are measured from the solute. If the vacancy sits at $\mathbf n$ and exchanges with the solute, the solute moves by $+\mathbf n$. Seen from the new solute position, the vacancy then sits at $-\mathbf n$.

For $N$ solute jumps $\mathbf d_i$ of length $s$, the correlation factor is defined by

$$f_2=\lim_{N\to\infty}\frac{1}{Ns^2}\left\langle\Big(\sum_{i=1}^N\mathbf d_i\Big)^2\right\rangle . \tag{3}$$

## Proof of the correlation factor

### Step 1. One number describes the next jump

Place the vacancy at a first-shell site $\mathbf n$. Let $\mathbf E(\mathbf n)$ be the mean of the next solute displacement caused by this vacancy, with the value zero assigned to histories in which the vacancy never exchanges with the solute.

Take $\mathbf n=(1,1,0)$. The reflection $z\to-z$ and the interchange of $x$ and $y$ both leave the solute, the vacancy and all frequencies unchanged. A vector invariant under both operations is parallel to $(1,1,0)$. The other first-shell sites follow by cubic symmetry, with the same coefficient. Hence

$$\mathbf E(\mathbf n)=S\,\mathbf n . \tag{4}$$

### Step 2. The neighbours of a first-shell site

From $(1,1,0)$ the vacancy has twelve possible jumps.

| Destination | Number | Frequency of each |
|---|---|---|
| solute site $(0,0,0)$ | 1 | $w_2$ |
| $(1,0,\pm1)$, $(0,1,\pm1)$ | 4 | $w_1$ |
| $(2,0,0)$, $(0,2,0)$, $(2,2,0)$, $(2,1,\pm1)$, $(1,2,\pm1)$ | 7 | $w_3$ |

The four sites reached with $w_1$ have the vector sum

$$(1,0,1)+(1,0,-1)+(0,1,1)+(0,1,-1)=(2,2,0)=2\mathbf n . \tag{5}$$

Four rotations thus retain a total projection of two along the original direction. This is why $2w_1$, and not $4w_1$, enters the result.

### Step 3. Returns after separation

After a $w_3$ jump the vacancy is at one of the seven outer sites $\mathbf m$. Let $P(\mathbf m,\mathbf n')$ be the probability that it later re-enters the first shell and does so first at $\mathbf n'$. The sum of all return vectors has the symmetry used in Step 1, so it is parallel to $\mathbf n$. This defines $F$:

$$\sum_{\mathbf m}\sum_{\mathbf n'}P(\mathbf m,\mathbf n')\,\mathbf n'=7(1-F)\,\mathbf n . \tag{6}$$

Until it re-enters, the vacancy makes jumps with frequencies $w_0$ and $w_4$. The probabilities of its successive destinations depend on the ratio of these two, so $F$ is a function of $w_4/w_0$ and is independent of $w_1$, $w_2$ and $w_3$.

The projection of any $\mathbf n'$ on $\mathbf n$, divided by $|\mathbf n|^2$, is at most one. The return probabilities from each $\mathbf m$ sum to at most one. The coefficient in (6) is therefore at most 7, which gives $F\ge0$. If the return vectors sum to zero, as they do when no vacancy returns, then $F=1$.

### Step 4. First-step equation

The total frequency of leaving $\mathbf n$ is $w_2+4w_1+7w_3$. Weight the mean displacement after each possible first jump by its frequency. An exchange contributes $\mathbf n$, a rotation contributes $S$ times its new site vector, and separations contribute $S$ times the return sum (6):

$$(w_2+4w_1+7w_3)S\mathbf n=w_2\mathbf n+2w_1S\mathbf n+7(1-F)w_3S\mathbf n .$$

Collecting the terms in $S$ gives

$$S=\frac{w_2}{w_2+2w_1+7Fw_3}. \tag{7}$$

Since $F\ge0$ and $w_1>0$, it follows that $0<S<1$.

### Step 5. Sum over later jumps

After a solute displacement $\mathbf d$, the vacancy is at $-\mathbf d$. By (4), the mean next displacement caused by the same vacancy is $t\mathbf d$, with

$$t=-S=-\frac{w_2}{w_2+2w_1+7Fw_3}. \tag{8}$$

The Markov property permits repetition of the argument: the $n$th later displacement by this vacancy has mean $t^n\mathbf d$, with lost vacancies contributing zero. Jumps caused by other vacancies add no correlation, by premise 5. Thus

$$\langle\mathbf d_i\cdot\mathbf d_{i+n}\rangle=s^2t^n .$$

Expanding the square in (3) yields

$$f_2=\lim_{N\to\infty}\left[1+2\sum_{n=1}^{N-1}\left(1-\frac nN\right)t^n\right].$$

Because $|t|<1$, both $\sum t^n$ and $\sum n t^n$ converge. The term containing $1/N$ vanishes in the limit, and

$$f_2=1+2\sum_{n=1}^{\infty}t^n=1+\frac{2t}{1-t}=\frac{1+t}{1-t}. \tag{9}$$

Let $H=2w_1+7Fw_3$. Then $1+t=H/(w_2+H)$ and $1-t=(2w_2+H)/(w_2+H)$. Their quotient is (1). For $F=1$ and $w_1=w_2=w_3$, it is $9/(2+9)=9/11$. $\blacksquare$

## Fast exchange and diffusion

Multiplying (1) by $w_2$ gives

$$f_2w_2=\frac{H}{2}\,\frac{2w_2}{2w_2+H}=\frac H2(1-f_2). \tag{10}$$

At fixed $H$, $f_2$ tends to zero as $w_2$ grows, so $f_2w_2$ tends to $H/2$. This proves (2). Equation (10) also gives the distance from the limit: the relative shortfall of $f_2w_2$ below $H/2$ equals $f_2$.

Differentiation of $\ln(f_2w_2)=\ln w_2+\ln H-\ln(2w_2+H)$ at fixed $H$ gives

$$\frac{\partial\ln(f_2w_2)}{\partial\ln w_2}=1-\frac{2w_2}{2w_2+H}=f_2 . \tag{11}$$

The correlation factor is thus also the sensitivity of the effective frequency to the exchange frequency.

Let $p$ be the probability that a given site next to the solute is vacant. In a time $\tau$ the mean number of solute jumps is $12pw_2\tau$. In three dimensions the mean square displacement is $6D_2\tau$ at long times, so with $s^2=a^2/2$

$$D_2=\frac{12pw_2s^2f_2}{6}=a^2p\,f_2w_2\;\longrightarrow\;a^2p\left(w_1+\tfrac72Fw_3\right). \tag{12}$$

The limit is taken at fixed $p$, $w_1$, $w_3$ and $F$.

## Escape factor when $w_4=w_0$

### Reduction to equal frequencies

Since $F$ depends on $w_4/w_0$, its value for $w_4=w_0$ can be found with all five frequencies equal. The result then holds for any $w_1$, $w_2$ and $w_3$. Denote this value by $F_1$ and the corresponding $S$ by $S_1$. Equation (7) gives

$$S_1=\frac1{3+7F_1},\qquad F_1=\frac17\left(\frac1{S_1}-3\right). \tag{13}$$

### A lattice equation

Let $\phi(\mathbf r)$ be the $x$ component of the mean next solute displacement when the vacancy is at $\mathbf r$. Define $\phi(\mathbf0)=0$. For equal frequencies the first-step equation is

$$12\phi(\mathbf r)-\sum_{\boldsymbol\delta}\phi(\mathbf r+\boldsymbol\delta)=q(\mathbf r), \tag{14}$$

where $\boldsymbol\delta$ runs over the twelve neighbour vectors. The source is $q(\mathbf r)=r_x$ on the first shell and zero elsewhere. At $\mathbf r=\mathbf0$ the equation also holds, since $\phi$ is odd under inversion.

The three-dimensional walk is transient, so its probability of reaching the shell, and with it $\phi$, tends to zero at large distance. The difference of two such solutions satisfies the equation without a source and vanishes at infinity; by the maximum principle it is zero. The solution is therefore unique.

### Fourier solution

Write $c_x=\cos k_x$, and similarly for $y$ and $z$. Extend $\phi$ by zero to integer triples with odd sum, which the jumps do not connect to the fcc sites. The Fourier transform of the source is

$$\hat q(\mathbf k)=\sum_{\mathbf n}n_xe^{-i\mathbf k\cdot\mathbf n}=-4i\sin k_x\,(c_y+c_z).$$

The left side of (14) multiplies each Fourier component by $12-4(c_xc_y+c_yc_z+c_zc_x)$. Where this factor vanishes, at $\mathbf k=\mathbf0$ and at the cube corners, it does so quadratically while $\hat q$ vanishes linearly. The quotient is integrable, and its inverse transform vanishes at infinity by the Riemann–Lebesgue lemma. It is the required solution.

On the shell, $\phi(\mathbf n)=S_1n_x$. Multiply by $n_x$ and sum over the shell, using $\sum n_x^2=8$. With angle brackets for the average over $-\pi\le k_x,k_y,k_z\le\pi$,

$$S_1=\left\langle\frac{\sin^2k_x\,(c_y+c_z)^2}{2(3-c_xc_y-c_yc_z-c_zc_x)}\right\rangle . \tag{15}$$

### The average over $k_x$

Set $A=c_y+c_z$ and $B=3-c_yc_z$. The denominator in (15) is $2(B-Ac_x)$, and

$$\frac{A^2\sin^2k_x}{B-Ac_x}=B+Ac_x-\frac{B^2-A^2}{B-Ac_x}.$$

For $B>|A|$, the average of $1/(B-Ac_x)$ over a period is $1/\sqrt{B^2-A^2}$. The average of the left side is therefore $B-\sqrt{B^2-A^2}$. The condition $B>|A|$ holds except at isolated points, because $B\mp A=4-(1\pm c_y)(1\pm c_z)$.

The average of $B$ over $k_y$ and $k_z$ is 3. With $k_y=2u$ and $k_z=2v$, the two factors $B-A$ and $B+A$ become $4(1-\cos^2u\cos^2v)$ and $4(1-\sin^2u\sin^2v)$. Hence

$$S_1=\frac32-\frac8{\pi^2}\int_0^{\pi/2}\!\!\int_0^{\pi/2}\sqrt{(1-\cos^2u\cos^2v)(1-\sin^2u\sin^2v)}\;du\,dv . \tag{16}$$

Numerical integration gives $S_1=$ 0.1227 and, through (13), $F_1=$ 0.7359. For equal frequencies the correlation factor is then 0.7815, compared with 0.8182 from $F=1$.

## Numerical illustration: a tin solute in aluminium

Consider a model of an aluminium wiring film with isolated tin atoms on fcc sites. The frequencies are assumed parameters of the model: $w_1=$ 2 × 10⁸ s⁻¹, $w_3=$ 10⁸ s⁻¹ and $w_2=$ 10¹⁰ s⁻¹. It is further assumed that $w_4=w_0$, so that $F=F_1$.

The ratio $w_2/w_1$ is 50.0. The combination $H=2w_1+7F_1w_3$ is 9.15 × 10⁸ s⁻¹, and equation (1) gives

$f_2=$ 0.0438.

The effective frequency and its fast exchange limit are

| Quantity | Value in s⁻¹ |
|---|---|
| $f_2w_2$ | 4.38 × 10⁸ |
| $w_1+\tfrac72F_1w_3$ | 4.58 × 10⁸ |

The shortfall from the limit is 4.38 percent, equal to $f_2$ as equation (10) requires.

Now double $w_2$ and keep the other frequencies fixed. The correlation factor falls to 0.0224, while $f_2w_2$ rises to 4.47 × 10⁸ s⁻¹, a gain of 2.24 percent. At fixed $p$ and $a$, equation (12) gives the same relative gain in $D_2$. Doubling $w_1$ and $w_3$ together instead, at the original $w_2$, raises $f_2w_2$ by 91.6 percent. In this model the solute's diffusion is therefore controlled mainly by the vacancy's rotation and separation jumps.